Square-wave net peak of a reversible couple: solution key

PROBLEM
Ferrocene (Fc), initially without Fc⁺, is oxidised at a planar electrode by a square wave of frequency f = 25 Hz and amplitude Esw = 50 mV, at T = 298.15 K. The amplitude is half the peak-to-peak height. Currents are sampled at the end of each half-period tp = 1/(2f).
(a) Find the surface concentrations for a square wave centred on E½.
(b) Find the net current of this two-level model after many periods.
(c) Evaluate it.
(d) Compare it with a staircase of increment ΔE.

Premises: Fc ⇌ Fc⁺ + e⁻ is assumed reversible, with n = 1 and equal diffusion coefficients D. Transport is semi-infinite linear diffusion, and i is the faradaic current alone. Ohmic drop is excluded. Anodic current is positive; Δi = i(forward) − i(reverse), the forward half-period being the more positive one.

SOLUTION

(a) Two surface levels
With equal D the total concentration stays at the bulk value C*, and E½ equals the formal potential. The Nernst equation gives the surface concentration of Fc:

c = C* g(ξ), g(ξ) = 1/(1 + e^ξ), ξ = nF(E − E½)/(RT).

Let p = nFEsw/(RT). The levels are C*g(p) in the forward and C*g(−p) in the reverse half-period. Their difference is

J = C*[g(−p) − g(p)] = C* tanh(p/2).

(b) Net current
A drop J of the surface concentration produces, a time t later, the Cottrell current nFAJ√(D/(πt)), where A is the electrode area. The diffusion equation is linear, so the currents of successive jumps add. Define

i₀ = nFAC*√(D/(πtp)), S_M = Σ (−1)^k/√(k+1) for k = 0 … M−1, S₀ = 0.

The first jump, from C* to C*g(p), is a drop of C*g(−p). All later jumps alternate between −J and +J. Subtracting the two samples of period N gives

Δi_N/i₀ = g(−p)[1/√(2N−1) − 1/√(2N)] + tanh(p/2)[S_(2N−2) + S_(2N−1)].

To find the limit of S_M, write 1/√(k+1) = (2/√π)∫₀^∞ exp[−(k+1)u²] du and sum the geometric series:

η(½) = (2/√π)∫₀^∞ du/(exp(u²) + 1) = 0.6049.

The remainder of S_M is smaller in magnitude than 1/√(M+1), so it vanishes as M → ∞. The first-jump term vanishes too. Hence

Δi = nFAC*√(D/(πtp)) · 2η(½) · tanh(nFEsw/(2RT)), 2η(½) = 1.210.

(c) Numbers
Here tp = 20.0 ms, p = 1.946 and tanh(p/2) = 0.7500. The two-level model gives:

Period N | Δi_N/i₀
1 | 1.006
2 | 0.9401
20 | 0.9084
N → ∞ | 0.9074

At N = 20 the net current exceeds the limit by 0.11 percent.

For the current itself, assume D = 2 × 10⁻⁵ cm²/s, C* = 1 mol/m³ and A = 0.1 cm². Then i₀ = 0.172 mA and Δi = 0.156 mA for this model cell.

(d) Comparison with the staircase
Let the centre of the square wave rise by ΔE per period, starting far negative of E½, and let δ = nFΔE/(RT). In the period centred at ξ, the period l cycles earlier was centred at ξ − lδ. Define

j(ξ) = g(ξ−p) − g(ξ+p) = sinh p/(cosh ξ + cosh p),
b_l = g(ξ−(l+1)δ−p) − g(ξ−lδ−p).

Each reverse jump is a drop −C*j, and each forward jump a drop C*(j + b_l). Superposition gives

Δi/i₀ = Σ w_l j(ξ−lδ) + Σ b_l[1/√(2l+1) − 1/√(2l+2)], l = 0, 1, 2, …

with w₀ = 2 − 1/√2 and w_l = 2/√(2l+1) − 1/√(2l) − 1/√(2l+2) for l ≥ 1.

Since |g′| ≤ ¼, we have 0 ≤ b_l ≤ δ/4. The second sum is therefore at most δη(½)/4 and vanishes as δ → 0. For l ≥ 1 every w_l is negative, because 1/√m is convex in m. The w_l add up to 2η(½), so their series converges absolutely. As j is bounded and continuous, the limit can be taken term by term:

Δi/i₀ → 2η(½) sinh p/(cosh ξ + cosh p).

The denominator is smallest at ξ = 0, so the peak lies at E½. There sinh p/(1 + cosh p) = tanh(p/2), which reproduces the two-level result.

Direct summation of the Cottrell terms for a period centred on E½ gives:

ΔE / mV | Δi/i₀
10 | 0.9281
1 | 0.9098
→ 0 | 0.9074

Answer: under the stated premises, the net peak in the limit ΔE → 0 is Δi = 0.907 nFAC*√(D/(πtp)), located at E½.